Nonlinearity constant D: shear [110] waves in Ge

Definitions

The wave runs along [110] with displacement u along [1-10]. Its strain is S = ∂u/∂x', with x' measured along [110]. In cubic axes e_xx = S/2 and e_yy = −S/2, so the modulus is c = (C11 − C12)/2 and v = √(c/ρ).

Phonon group i has frequency Ωᵢ, Grüneisen parameter γᵢ = −∂ln Ωᵢ/∂S at S = 0, and heat capacity Cᵢ per volume. C = ΣCᵢ, and ⟨…⟩ is the mean with weights Cᵢ/C. E0 is the thermal energy density without zero-point energy. D is defined by Δc = E0 D/3, where Δc is the modulus at fixed occupations minus the relaxed one.

Premises: S is small and uniform on the phonon scale, no heat flows between parts of the wave, collisions conserve phonon energy, and all groups share one relaxation time τ.

Two-group model

Take C₁ = C₂ = C/2. Let εᵢ be ħΩᵢ times the change in the number of quanta per volume.

1. A sudden strain leaves εᵢ = 0.
2. Equilibrium occupation depends on Ωᵢ/T, so relaxation leads to εᵢ = CᵢT(γᵢS + δT/T).
3. Energy conservation, ε₁ + ε₂ = 0, gives δT/T = −(γ₁ + γ₂)S/2. Hence ε₁ = −ε₂ = CT(γ₁ − γ₂)S/4.
4. The stress changes by −Σγᵢεᵢ, so Δc = CT(γ₁ − γ₂)²/4.

General statement

For any number of groups, the same steps give εᵢ = CᵢT(γᵢ − ⟨γ⟩)S and

D = 3 (CT/E0) (⟨γ²⟩ − ⟨γ⟩²).

For two equal groups the bracket is (γ₁ − γ₂)²/4, as in the model. Equal γᵢ give D = 0.

For S ∝ exp(−iωt), εᵢ is its relaxed value divided by 1 − iωτ. The modulus becomes c − iωτ Δc/(1 − iωτ), with c the relaxed value. To first order in Δc/c, the amplitude attenuation is

α = E0 D ω²τ / [6ρv³(1 + ω²τ²)].

γ from elastic constants

Let group 1 be transverse waves along x and group 2 transverse waves along y, both polarised along z. Expanding the elastic energy at fixed material wave vector gives

γ₁ = (C144 − C155 − C11 + C12)/(4 C44).

The mirror x ↔ y reverses S and exchanges the groups, so γ₂ = −γ₁ and ⟨γ⟩ = 0.

Numbers

Compiled values (Råsander 2015): C11 = 129 GPa, C12 = 48 GPa, C44 = 67 GPa. Assumed: C144 = −20 GPa, C155 = −300 GPa. These give γ₁ = 0.743.

Both groups are assigned this |γ| and an assumed quantum ħΩ = 10 meV. With x = ħΩ/(k_B T), CT/E0 = x/(1 − e⁻ˣ), so

D = 3γ₁² x/(1 − e⁻ˣ) = 1.99 at T = 300 K.

For an assumed total mode density of 10²⁹ m⁻³, E0 = 339 MJ/m³ and Δc = 0.226 GPa, below one hundredth of c = 40.5 GPa.

With assumed ρ = 5000 kg/m³ and τ = 10⁻¹¹ s, a wave of ω = 10¹⁰ s⁻¹ has α = 969 m⁻¹ (nepers per metre). These are results of the model.